# Exposure Needed to Coat Radially Between Parallel Plates from a Central Opening

## Theorem

Two parallel plates are separated by a gap $H$. Precursor gas enters the gap at the rim of a central circular opening of radius $a$ and coats both plates outward. The exposure, pressure times time, that carries the coating to radius $R$ is

$$
Pt=\frac{s\,k_BT}{2HD}\,B(R),\qquad B(R)=2R^2\ln\frac{R}{a}-R^2+a^2. \tag{1}
$$

Here $P$ is the precursor pressure at the rim, $T$ the temperature, $D$ the diffusivity in the gap, and $s$ the number of molecules that unit area of one plate takes up before it becomes inert. The assumptions are these.

1. The gap is narrow, $H\ll a$, so the density $n(r,t)$ may be averaged over the gap. The problem is axially symmetric, and the plates extend beyond $R$.
2. The radial flux density is $-D\,\partial n/\partial r$ with $D$ constant.
3. The reaction front is sharp. Plates inside $R$ are saturated and take up nothing; bare plate at $R$ removes all gas that arrives, so $n(R)=0$.
4. The gas stored in the gap is negligible beside the molecules bound to the plates.
5. The rim density is held at $n_0=P/(k_BT)$, and $H$ does not change during one exposure.

The region $r<a$ belongs to the supply, and its own coating is not counted.

## Proof

**Lemma 1 (inflow).** With the front at $R$, the number of molecules entering per unit time is

$$
Q=\frac{2\pi HDn_0}{\ln(R/a)}. \tag{2}
$$

*Proof.* Between $a$ and $R$ nothing is taken up and, by assumption 4, storage is ignored. The same current therefore crosses every circle. A circle of radius $r$ carries a cross-section $2\pi rH$, so

$$
Q=-2\pi rHD\frac{dn}{dr},\qquad\text{or}\qquad \frac{dn}{dr}=-\frac{Q}{2\pi HD}\frac1r .
$$

Integration from $a$ to $R$, with $n(a)=n_0$ and $n(R)=0$, gives $-n_0=-Q\ln(R/a)/(2\pi HD)$, which is (2). The profile is $n=n_0\ln(R/r)/\ln(R/a)$. ∎

**Lemma 2 (integral).**

$$
\int_a^R R'\ln\frac{R'}{a}\,dR'=\frac{B(R)}{4}.
$$

*Proof.* Integrate by parts, differentiating the logarithm:

$$
\left[\frac{R'^2}{2}\ln\frac{R'}{a}\right]_a^R-\int_a^R\frac{R'}{2}\,dR'
=\frac{R^2}{2}\ln\frac Ra-\frac{R^2-a^2}{4}.
$$

The lower limit of the first term vanishes because $\ln 1=0$. Taking out $1/4$ leaves $B(R)$. ∎

**Proof of the theorem.** When the front advances by $dR$, it saturates a ring of area $2\pi R\,dR$ on each of two plates. This binds $4\pi sR\,dR$ molecules, which the inflow supplies in time $dt$:

$$
4\pi sR\frac{dR}{dt}=\frac{2\pi HDn_0}{\ln(R/a)}
\quad\Longrightarrow\quad
R\ln\frac Ra\,dR=\frac{HDn_0}{2s}\,dt .
$$

Integrate from $R=a$ at $t=0$ and use Lemma 2: $B(R)/4=HDn_0t/(2s)$. Hence $n_0t=sB(R)/(2HD)$, and multiplication by $k_BT$ gives (1). ∎

**Remark (varying pressure).** If $P$ changes slowly enough for the profile to remain steady, and $D$ does not depend on $P$, the last integration gives $\int P\,dt$ in place of $Pt$.

**Remark (storage).** Since $n\le n_0$, the gas stored between $a$ and $R$ is at most $\pi(R^2-a^2)Hn_0$, while the plates have bound $2\pi(R^2-a^2)s$. The ratio is at most

$$
\gamma=\frac{n_0H}{2s},
$$

so assumption 4 is satisfied when $\gamma\ll1$.

## Limits and a second geometry

**Shallow coating.** Put $R=a(1+\varepsilon)$ and $L=R-a=a\varepsilon$. From $\ln(1+\varepsilon)=\varepsilon-\varepsilon^2/2+\varepsilon^3/3-\dots$,

$$
2(1+\varepsilon)^2\ln(1+\varepsilon)=2\varepsilon+3\varepsilon^2+\tfrac23\varepsilon^3+\dots
$$

Subtracting $(1+\varepsilon)^2-1=2\varepsilon+\varepsilon^2$ leaves

$$
B=2L^2+\frac{2L^3}{3a}+\dots,\qquad
Pt\to\frac{s\,k_BT}{HD}L^2 .
$$

This is the law of a straight trench. There the inflow per unit width is $HDn_0/L$, the uptake is $2s\,dL/dt$, and equating them gives $sL^2=HDn_0t$. For shallow coating, the positive cubic term shows that radial spreading costs more than a trench of equal depth: each new ring is longer than the one before, while all the gas must still pass the small rim.

**Deep coating.** For $R\gg a$, $B\approx R^2[2\ln(R/a)-1]$. Differentiation of $B$ gives $dB/dR=4R\ln(R/a)$, so the local power of $R$ is

$$
\frac{d\ln B}{d\ln R}=\frac{4R^2\ln(R/a)}{B},
$$

which tends to 2 from above, but only logarithmically.

**Corollary (coating inward).** If a circular gap of radius $b$ is fed from its outer edge and coated inward to $R<b$, (1) holds with $a$ replaced by $b$.

*Proof.* The inflow is now $2\pi HDn_0/\ln(b/R)$, and the front balance is $-4\pi sR\,dR/dt=Q$. Therefore

$$
\frac{HDn_0t}{2s}=\int_R^bR'\ln\frac b{R'}\,dR'
=-\frac{R^2}{2}\ln\frac bR+\frac{b^2-R^2}{4},
$$

which is one quarter of $2R^2\ln(R/b)-R^2+b^2$. ∎

As $R\to0$ this bracket tends to $b^2$. Within the continuum model a whole disc thus needs $s\,k_BTb^2/(2HD)$, half the exposure of a straight trench of depth $b$. The continuum description itself fails once $R$ is comparable with $H$.

## Finite sticking

Let a molecule striking bare plate stick with probability $\beta\ll1$, and let $\theta$ be the covered fraction of sites. With mean molecular speed $v$, the impact rate per unit area is $nv/4$, so

$$
H\frac{\partial n}{\partial t}=HD\nabla^2n-\frac{\beta v}{2}n(1-\theta),\qquad
s\frac{\partial\theta}{\partial t}=\frac{\beta v}{4}n(1-\theta).
$$

The first loss term is twice the second because there are two plates. Define $\rho=r/a$, $c=n/n_0$, $\tau=\gamma Dt/a^2$ and $K=\beta va^2/(2HD)$. Dividing the first equation by $HDn_0/a^2$ and the second by $s\gamma D/a^2$ gives

$$
\gamma\frac{\partial c}{\partial\tau}=\nabla_\rho^2c-Kc(1-\theta),\qquad
\frac{\partial\theta}{\partial\tau}=Kc(1-\theta). \tag{3}
$$

**Proposition 1.** For initially bare plates and an empty gap, the solution of (3) on a wide plate obeys

$$
\int_1^\infty(\theta+\gamma c)\,\rho\ln\rho\,d\rho=\tau. \tag{4}
$$

*Proof.* Add the equations (3); the reaction terms cancel. Multiply by $\rho\ln\rho$ and integrate:

$$
\frac{d}{d\tau}\int_1^\infty(\theta+\gamma c)\rho\ln\rho\,d\rho
=\int_1^\infty\ln\rho\,\frac{\partial}{\partial\rho}\!\left(\rho\frac{\partial c}{\partial\rho}\right)d\rho
=\left[\rho\ln\rho\,\frac{\partial c}{\partial\rho}\right]_1^\infty-\int_1^\infty\frac{\partial c}{\partial\rho}\,d\rho .
$$

The bracket vanishes at $\rho=1$ through the logarithm and far away because $c$ falls off there faster than any power of $\rho$. The last term equals $c(1)=1$. Integration over $\tau$ gives (4). ∎

The weighted uptake is therefore independent of $\beta$. If $\theta=1$ up to $R/a$ and zero beyond, and $\gamma\to0$, Lemma 2 turns (4) into $B/(4a^2)=\tau$, which is (1) again. Finite sticking spreads the coating about the front. Ahead of the front, where $\theta\approx0$ and curvature is unimportant, (3) reads $c''=Kc$ when storage is ignored, so the gas decays over a length $a/\sqrt K$. High coverage at a given $R$ requires the front to move past $R$ by an amount of this order.

## What the diffusivity means

A simple estimate takes the long-tube result $D=dv/3$ and replaces the diameter $d$ by the hydraulic diameter, four times the cross-section divided by its perimeter. For a wide gap this is $2H$, so $D=2Hv/3$. The next result limits the use of any constant.

**Proposition 2.** Let molecules fly without gas collisions and leave each plate by the cosine law. The mean square lateral hop, counting only hops shorter than $L$, is

$$
\langle\ell^2\rangle_L=H^2\left[\ln\!\left(1+\frac{L^2}{H^2}\right)-\frac{L^2}{L^2+H^2}\right],
$$

and the mean flight time is $2H/v$.

*Proof.* For emission at angle $q$ from the normal the probability density is $\sin2q$, and $\ell=H\tan q$. The chance of a longer hop is $\cos^2q=1/(1+u^2)$ with $u=\ell/H$, so $u$ has density $2u/(1+u^2)^2$. With $w=1+u^2$,

$$
\int_0^{L/H}\frac{2u^3\,du}{(1+u^2)^2}=\int_1^{1+L^2/H^2}\frac{w-1}{w^2}\,dw
=\left[\ln w+\frac1w\right]_1^{1+L^2/H^2},
$$

which is the stated bracket. For molecules of mass $m$, the normal speed $v_z$ on emission has weight $v_ze^{-mv_z^2/2k_BT}$. Hence

$$
\left\langle\frac H{v_z}\right\rangle
=H\frac{\int_0^\infty e^{-mv_z^2/2k_BT}dv_z}{\int_0^\infty v_ze^{-mv_z^2/2k_BT}dv_z}
=H\sqrt{\frac{\pi m}{2k_BT}}=\frac{2H}{v},
$$

because $v=\sqrt{8k_BT/(\pi m)}$. ∎

A two-dimensional random walk has $D=\langle\ell^2\rangle/(4\times\text{flight time})$. For $L\gg H$ this gives the estimate

$$
D_L\approx\frac{Hv}{4}\left(\ln\frac LH-\frac12\right). \tag{5}
$$

Rare long hops make $D$ grow with the distance available. The bracket in (1) assumes that this drift is ignored.

**Proposition 3 (collisionless exposure).** Let $W(R)$ be the probability that a molecule entering at the rim lands beyond $R$ before it returns to the opening. If every such molecule sticks and is credited to the front, then

$$
Pt=\frac{8s\,k_BT}{vaH}\int_a^R\frac{R'\,dR'}{W(R')}. \tag{6}
$$

*Proof.* Molecules enter through the rim area $2\pi aH$ at the rate $2\pi aH\,n_0v/4$. A fraction $W$ reaches the front, so $4\pi sR\,dR/dt=\pi aHvn_0W/2$. Separate the variables, integrate and multiply by $k_BT$. ∎

Crediting every such molecule to the front is an idealization: long hops can land well ahead of it, so (6) is an estimate and does not describe the shape of the coating edge. Equating this inflow to (2) defines an effective diffusivity $D_W(R)=W(R)\,va\ln(R/a)/4$.

## Worked example

The parameters are rough, round values for the trimethylaluminium step of alumina deposition in a lateral test cavity: $H=500$ nm, $a=10$ µm, $R=100$ µm, $T=573$ K, $P=0.10$ Torr of pure precursor, molar mass 72 g/mol and $s=4.0$ nm⁻². They give $v=410.5$ m/s and $n_0=1.685\times10^{15}$ cm⁻³. The hydraulic-diameter estimate is

$$
D=\tfrac23(5\times10^{-7}\ \mathrm m)(410.5\ \mathrm{m/s})=1.368\ \mathrm{cm^2/s}.
$$

The bracket is $B=20000\ln10-10000+100=36152$ µm². In SI units,

$$
t=\frac{sB}{2HDn_0}=\frac{(4\times10^{18})(3.615\times10^{-8})}{2(5\times10^{-7})(1.368\times10^{-4})(1.685\times10^{21})}=0.627\ \mathrm s .
$$

The exposure is 0.063 Torr s, or $6.3\times10^4$ langmuir. A straight trench 90 µm deep with the same $H$ and $D$ needs 0.028 Torr s, smaller by the factor $B/(2L^2)=36152/16200=2.23$. Solving (1) for twice the exposure gives a reach of 132 µm: doubling the dose adds about a third to the radius.

**Drift of $D$.** Here $W$ was found by following 20,000 random flights with cosine emission at each plate; the relative sampling error of $W(R)=0.094$ is 2.2 %. Equation (6) then gives the values below. The last digit of the collisionless column is uncertain by about one unit through sampling; without sampling noise the entries are 0.00049, 0.0074 and 0.041.

| $R$ (µm) | Constant $D$ (Torr s) | Collisionless (Torr s) |
|---|---|---|
| 20 | 0.00044 | 0.00048 |
| 50 | 0.0098 | 0.0073 |
| 100 | 0.063 | 0.041 |

At 100 µm the collisionless exposure is 0.65 of the constant-$D$ value. The effective diffusivity rises from 1.5 cm²/s at 20 µm to 2.2 cm²/s at 100 µm; the hop estimate with $L=90$ µm gives 2.4 cm²/s.

At 20 µm the collisionless exposure is the larger one, although $D_W$ there already exceeds 1.37 cm²/s. The exposure accumulates over all smaller radii, and near the rim $D_W$ lies below the constant value: since $W\le1$, $D_W\le va\ln(R/a)/4$, which vanishes there.

**Coverage.** With a rough $\beta=0.01$ and the same constant $D$, $K=3.0$ and $a/\sqrt K=5.8$ µm. Integrating (3) by finite differences with implicit time steps shows that 50 % coverage at $R$ needs 1.035 times the sharp-front exposure, and 95 % coverage 1.32 times, or 0.083 Torr s. This factor should not simply be multiplied by the collisionless ratio: $K$ itself depends on $D$, and long hops widen the front further. For collisionless flight with the same $\beta$, 50 % coverage needs about 1.13 times and 95 % coverage about 1.5 times the exposure (6), the latter about 0.063 Torr s.

**Smaller effects.** The storage ratio is $\gamma=1.05\times10^{-4}$, so assumption 4 is well met. For a rough collision diameter of 0.6 nm the mean free path is about 370 µm, longer than the 90 µm depth, which supports the collisionless estimate for pure precursor. For a thin upper plate, the opening admits at most $\pi a^2n_0v/4$. The gap draws a fraction $2HW/a$ of this: 0.9 % with the front at $R$, and up to about 10 % at the very start, when $W$ is near 1. The density drop at the rim need not equal this fraction, because the upper plate partly shades the floor beside the rim. Assumption 5 and equation (6) neglect this drop.

**Many cycles.** If each bound molecule leaves half an Al₂O₃ unit (102 g/mol) in a film of rough density 3.0 g/cm³, one cycle adds 0.113 nm to each plate. After 500 cycles the gap is $500-2(500)(0.113)=387$ nm. Since $D\propto H$ in the hydraulic estimate, (1) scales as $H^{-2}$. At fixed $a$ and $R$, this estimate gives $(500/387)^2=1.67$ times the first exposure for the next cycle. In the collisionless estimate (5), $D_L$ falls more slowly than $H$ because the logarithm grows, so the factor is somewhat smaller.

**Comparison with practice.** Lateral test cavities can have gaps of some hundreds of nanometres and depths of 100 µm or more; for those built as straight slits the trench law is the proper one. At the assumed 0.10 Torr, the 0.6 s pulse is long beside the roughly 0.1 s often sufficient for flat wafers; since (1) fixes only the exposure, the time falls in inverse proportion to the precursor pressure at the rim. Sticking probabilities are uncertain, and the 5.8 µm decay length found for $\beta=0.01$ belongs to the constant-$D$ model; without gas collisions, long hops give the front a longer tail. The constant diffusivity also matters within one cycle: for pure precursor and diffuse re-emission, replacing it by collisionless flight moves the sharp-front estimate from 0.063 to 0.041 Torr s. A carrier gas dense enough to cut off the longest hops lowers the diffusivity and raises the exposure again. A pulse chosen from (1) is therefore a first estimate: a demand for high coverage and a gap narrowed by growth lengthen it, while collisionless flight over long distances shortens it, and these corrections can partly cancel.
